# Larmor precession of density-matrix multipoles and alignment-to-orientation conversion: a numerical check

```python
"""
Result under test: for H = w Jz + b Jz^2 (hbar = 1) the multipoles
rho_kq = Tr(T_kq^dagger rho) of a level J obey
  d rho_kq/dt = -i q w rho_kq - i q b (a_kq rho_(k-1)q + a_(k+1)q rho_(k+1)q),
  a_kq^2 = (k^2-q^2)((2J+1)^2-k^2)/(4k^2-1).
With b = 0 each multipole turns at q*w; with b nonzero, alignment (k=2)
with q = +-1 becomes orientation (k=1).
Symbols: w Larmor frequency, b quadratic coefficient, T_kq orthonormal
spherical tensors, V = mu_B*B, delta = E(J=3/2)-E(J=1/2) of a doublet P term,
theta = angle between alignment axis (in the xz plane) and the field (z).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def spin(j):
    m = j - np.arange(int(round(2 * j)) + 1)
    jp = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1).astype(complex)
    jm = jp.conj().T
    return (jp + jm) / 2, (jp - jm) / 2j, np.diag(m).astype(complex), jp


def comm(a, b):
    return a @ b - b @ a


def anti(a, b):
    return a @ b + b @ a


def tensors(j):
    jp = spin(j)[3]
    jm = jp.conj().T
    out = {}
    for k in range(int(round(2 * j)) + 1):
        t = (-1) ** k * np.linalg.matrix_power(jp, k)
        t = t / np.linalg.norm(t)
        out[k, k] = t
        for q in range(k, -k, -1):
            t = comm(jm, t) / np.sqrt((k + q) * (k - q + 1))
            out[k, q - 1] = t
    return out


def coupling(j, k, q):
    if k < 1 or abs(q) > k:
        return 0.0
    return np.sqrt((k*k - q*q) * ((2*j + 1)**2 - k*k) / (4*k*k - 1))


def evolve(h, rho, t):
    e, u = np.linalg.eigh(h)
    prop = (u * np.exp(-1j * e * t)) @ u.conj().T
    return prop @ rho @ prop.conj().T


def component(t, rho):
    return np.vdot(t, rho)


def transverse(jx, jy, rho):
    return np.trace(jx @ rho).real + 1j * np.trace(jy @ rho).real


# Tensor algebra, precession law and equation of motion for several J
rng = np.random.default_rng(4)
w, b = 0.7, 0.3
for j in (0.5, 1.0, 1.5, 2.0, 3.0):
    jx, jy, jz, jp = spin(j)
    ten = tensors(j)
    keys = list(ten)
    flat = np.array([ten[key].ravel() for key in keys])
    assert np.allclose(flat.conj() @ flat.T, np.eye(len(keys)), atol=1e-10)
    for k, q in keys:
        t = ten[k, q]
        assert np.allclose(comm(jz, t), q * t, atol=1e-10)
        assert np.allclose(comm(jz @ jz, t), q * anti(jz, t), atol=1e-10)
        for k2, q2 in keys:
            expected = 0.0
            if q2 == q and k2 == k - 1:
                expected = coupling(j, k, q)
            if q2 == q and k2 == k + 1:
                expected = coupling(j, k + 1, q)
            found = component(ten[k2, q2], anti(jz, t))
            assert abs(found - expected) < 1e-9
    n = len(jz)
    x = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    rho = x @ x.conj().T
    rho /= np.trace(rho)
    later = evolve(w * jz, rho, 2.3)
    for k, q in keys:
        start = component(ten[k, q], rho)
        assert abs(component(ten[k, q], later)
                   - np.exp(-1j * q * w * 2.3) * start) < 1e-10
    h = w * jz + b * jz @ jz
    step = 1e-5
    slope = (evolve(h, rho, step) - evolve(h, rho, -step)) / (2 * step)
    r = {key: component(ten[key], rho) for key in keys}
    for k, q in keys:
        rate = -1j * q * (w * r[k, q]
                          + b * coupling(j, k, q) * r.get((k - 1, q), 0)
                          + b * coupling(j, k + 1, q) * r.get((k + 1, q), 0))
        assert abs(component(ten[k, q], slope) - rate) < 1e-6
    assert np.allclose(1j * comm(h, jx), -w * jy - b * anti(jy, jz))
    assert np.allclose(1j * comm(h, jy), w * jx + b * anti(jx, jz))
    norm = np.sqrt(2 * j * (j + 1) * (2 * j + 1) / 3)
    assert np.allclose(jp, -norm * ten[1, 1])

# Superoperator identities used to derive the coupling, as explicit matrices
jx, jy, jz, jp = spin(1.5)
one = np.eye(4)
left = [np.kron(a, one) for a in (jx, jy, jz)]
right = [-np.kron(one, a.T) for a in (jx, jy, jz)]
total = [a + c for a, c in zip(left, right)]
diff = [a - c for a, c in zip(left, right)]
assert np.allclose(sum(a @ c for a, c in zip(total, diff)), 0)
assert np.allclose(sum(a @ a + c @ c for a, c in zip(total, diff)),
                   4 * 1.5 * 2.5 * np.eye(16))
tot_p, tot_m = total[0] + 1j * total[1], total[0] - 1j * total[1]
dif_p, dif_m = diff[0] + 1j * diff[1], diff[0] - 1j * diff[1]
assert np.allclose(comm(dif_p, dif_m), 2 * total[2])
assert np.allclose(comm(tot_p, dif_p), 0)
assert np.allclose(comm(tot_m, dif_p), -2 * diff[2])

# Of the alignment (k=2) components, only q = +-1 produce orientation, and
# only with b nonzero; the starting states hold no multipoles of higher rank
ten = tensors(2.0)
jz2 = spin(2.0)[2]
made = {}
for q in (0, 1, 2):
    for quad_coef in (0.0, b):
        x = ten[2, q] + ten[2, q].conj().T
        x = x / np.linalg.norm(x)
        y = evolve(w * jz2 + quad_coef * jz2 @ jz2, x, 1.1)
        made[q, quad_coef] = np.sqrt(sum(abs(component(ten[1, p], y))**2
                                         for p in (-1, 0, 1)))
for key, value in made.items():
    if key == (1, b):
        assert value > 0.1
    else:
        assert value < 1e-10

# Closed solutions for J = 1 and J = 3/2 against direct evolution
for theta in np.radians([0, 20, 45, 70, 90]):
    for t in (0.4, 1.7, 5.2):
        for sign in (1, -1):
            bb = sign * b
            jx, jy, jz, jp = spin(1.0)
            jn = np.sin(theta) * jx + np.cos(theta) * jz
            rho = evolve(w * jz + bb * jz @ jz, np.eye(3) - jn @ jn, t)
            form = -1j * np.sin(2*theta) * np.sin(bb*t) * np.exp(1j*w*t)
            assert abs(transverse(jx, jy, rho) - form) < 1e-10
            jx, jy, jz, jp = spin(1.5)
            jn = np.sin(theta) * jx + np.cos(theta) * jz
            rho = (2.25 * np.eye(4) - jn @ jn) / 4
            rho = evolve(w * jz + bb * jz @ jz, rho, t)
            form = -0.75j * np.sin(2*theta) * np.sin(2*bb*t) * np.exp(1j*w*t)
            assert abs(transverse(jx, jy, rho) - form) < 1e-10
            assert abs(np.trace(jz @ rho)) < 1e-10

# Six-state doublet P term in a magnetic field, with spin g factor 2 and
# without the diamagnetic term
L = [np.kron(a, np.eye(2)) for a in spin(1.0)[:3]]
S = [np.kron(np.eye(3), a) for a in spin(0.5)[:3]]
J = [a + c for a, c in zip(L, S)]
J2 = sum(a @ a for a in J)
P = (J2 - 0.75 * np.eye(6)) / 3          # projector on J = 3/2
M = np.diag(J[2]).real
delta = 0.01                              # eV, chosen
V = 1e-4                                  # eV, chosen
r2 = 5.0                                  # angstrom^2, chosen
theta = np.pi / 4                         # chosen


def term_hamiltonian(v):
    return (2 * delta / 3) * sum(a @ c for a, c in zip(L, S)) \
        + v * (L[2] + 2 * S[2])


def upper_level(v, m):
    idx = np.where(np.isclose(M, m))[0]
    return np.linalg.eigvalsh(term_hamiltonian(v)[np.ix_(idx, idx)])[-1]


def level_constants(v):
    e = {m: upper_level(v, m) for m in (1.5, 0.5, -0.5, -1.5)}
    return (e[1.5] - e[-1.5]) / 3, (e[1.5] + e[-1.5] - e[0.5] - e[-0.5]) / 4


def full_orientation(v, t):
    jn = np.sin(theta) * J[0] + np.cos(theta) * J[2]
    rho = P @ (2.25 * np.eye(6) - jn @ jn) @ P / 4
    assert abs(np.trace(rho) - 1) < 1e-10
    return transverse(J[0], J[1], evolve(term_hamiltonian(v), rho, t))


def worst_error(v):
    omega, beta = 4 * v / 3, -v**2 / (9 * delta)
    worst = 0.0
    for part in (0.25, 0.5, 0.75, 1.0):
        t = part * np.pi / (4 * abs(beta))
        form = -0.75j * np.sin(2*theta) * np.sin(2*beta*t) * np.exp(1j*omega*t)
        worst = max(worst, abs(full_orientation(v, t) - form))
    return worst


omega, beta = 4 * V / 3, -V**2 / (9 * delta)
omega_num, beta_num = level_constants(V)
assert abs(omega_num / omega - 1) < 1e-9
assert abs(beta_num / beta - 1) < 1e-3    # next even order is (V/delta)^2
error_full, error_half = worst_error(V), worst_error(V / 2)
assert error_full < 0.02                  # third-order shifts, of order V/delta
assert 0.4 < error_half / error_full < 0.6

# Diamagnetic part: angular average by quadrature, then projection on J = 3/2
sin2_m0 = quad(lambda c: 1.5 * c**2 * (1 - c**2), -1, 1)[0]
sin2_m1 = quad(lambda c: 0.75 * (1 - c**2)**2, -1, 1)[0]
sin2 = np.kron(np.diag([sin2_m1, sin2_m0, sin2_m1]), np.eye(2))
mean = {m: np.trace(P @ np.diag(np.isclose(M, m).astype(float)) @ sin2).real
        for m in (1.5, 0.5)}
angular = (mean[1.5] - mean[0.5]) / 2
hartree = const.value('Hartree energy in eV')
bohr = const.value('Bohr radius') * 1e10
mu_b = const.value('Bohr magneton in eV/T')
beta_dia = V**2 / hartree * (r2 / bohr**2) / 15
field_au = (V / mu_b) / const.value('atomic unit of mag. flux density')
direct = field_au**2 / 8 * (r2 / bohr**2) * angular * hartree
assert abs(beta_dia / direct - 1) < 1e-6

# Printed example
t_max = np.pi / (4 * abs(beta))
hbar_ev = const.hbar / const.e
print(f"Fine-structure interval delta = {delta:.4f} eV")
print(f"Zeeman energy V = mu_B*B = {V:.1e} eV (B = {V/mu_b:.3f} T)")
print(f"Angle theta = {np.degrees(theta):.1f} degrees")
print(f"Larmor energy hbar*omega = {omega:.4e} eV")
print(f"Quadratic coefficient, formula = {beta:.5e} eV")
print(f"Quadratic coefficient, six-state levels = {beta_num:.5e} eV")
print(f"Ratio |beta|/omega = {abs(beta)/omega:.3e}")
print(f"Mean square radius = {r2:.1f} angstrom^2")
print(f"Diamagnetic coefficient = {beta_dia:.3e} eV")
print(f"Diamagnetic share |beta_dia/beta| = {beta_dia/abs(beta):.5f}")
print(f"Time of greatest orientation = {t_max:.4e} hbar/eV"
      f" = {t_max*hbar_ev*1e9:.3f} ns")
print(f"Larmor turns in that time = {omega*t_max/(2*np.pi):.2f}")
print(f"Coupling a_21 for J=3/2 = {coupling(1.5, 2, 1):.5f}")
print(f"Coupling a_31 for J=3/2 = {coupling(1.5, 3, 1):.5f}")
ten = tensors(1.5)
jx, jy, jz, jp = spin(1.5)
jn = np.sin(theta) * jx + np.cos(theta) * jz
rho0 = (2.25 * np.eye(4) - jn @ jn) / 4
print("J=3/2 model: t/t_max, |rho_11|, |rho_21|, |rho_31|")
for part in (0.0, 0.25, 0.5, 0.75, 1.0):
    rho = evolve(omega * jz + beta * jz @ jz, rho0, part * t_max)
    sizes = [abs(component(ten[k, 1], rho)) for k in (1, 2, 3)]
    print(f"  {part:.2f}  " + "  ".join(f"{s:.5f}" for s in sizes))
print("Orientation along rotating y axis (hbar): t/t_max, formula, six-state")
for part in (0.0, 0.25, 0.5, 0.75, 1.0):
    t = part * t_max
    form = -0.75 * np.sin(2 * theta) * np.sin(2 * beta * t) + 0.0
    full = (full_orientation(V, t) * np.exp(-1j * omega * t)).imag
    print(f"  {part:.2f}  {form:.5f}  {abs(full) if abs(full) < 1e-9 else full:.5f}")
print(f"Largest error of formula up to t_max at V (hbar) = {error_full:.5f}")
print(f"Largest error of formula up to t_max at V/2 (hbar) = {error_half:.5f}")
print("J=2 test, unit alignment of given |q|: orientation norm without, with b")
for q in (0, 1, 2):
    print(f"  |q|={q}  {made[q, 0.0]:.5f}  {made[q, b]:.5f}")
print("all good")
```

Running it gives:

```
Fine-structure interval delta = 0.0100 eV
Zeeman energy V = mu_B*B = 1.0e-04 eV (B = 1.728 T)
Angle theta = 45.0 degrees
Larmor energy hbar*omega = 1.3333e-04 eV
Quadratic coefficient, formula = -1.11111e-07 eV
Quadratic coefficient, six-state levels = -1.11110e-07 eV
Ratio |beta|/omega = 8.333e-04
Mean square radius = 5.0 angstrom^2
Diamagnetic coefficient = 4.374e-10 eV
Diamagnetic share |beta_dia/beta| = 0.00394
Time of greatest orientation = 7.0686e+06 hbar/eV = 4.653 ns
Larmor turns in that time = 150.00
Coupling a_21 for J=3/2 = 1.54919
Coupling a_31 for J=3/2 = 1.26491
J=3/2 model: t/t_max, |rho_11|, |rho_21|, |rho_31|
  0.00  0.00000  0.30619  0.00000
  0.25  0.09076  0.28288  0.07411
  0.50  0.16771  0.21651  0.13693
  0.75  0.21912  0.11717  0.17891
  1.00  0.23717  0.00000  0.19365
Orientation along rotating y axis (hbar): t/t_max, formula, six-state
  0.00  0.00000  0.00000
  0.25  0.28701  0.28700
  0.50  0.53033  0.53031
  0.75  0.69291  0.69290
  1.00  0.75000  0.74999
Largest error of formula up to t_max at V (hbar) = 0.00393
Largest error of formula up to t_max at V/2 (hbar) = 0.00196
J=2 test, unit alignment of given |q|: orientation norm without, with b
  |q|=0  0.00000  0.00000
  |q|=1  0.00000  0.58440
  |q|=2  0.00000  0.00000
all good
```
